# Cavity shifts of ground-state and reaction energies: an estimate for BeH2: a program that tests the result

```python
"""Ground-state shift of a molecule coupled to one cavity mode.

Result under test (Hartree atomic units, empty-cavity energy removed):
    shift = (lam^2/2) * sum_n |d_0n|^2 * gap_n/(gap_n + omega) + O(lam^4)
lam: coupling strength; omega: mode frequency; d: dipole along the mode
polarisation; gap_n: excitation energies. The sum excludes the ground state.
Its upper bound is lam^2*variance(d)/2. Reaction energies change by the
difference of the shifts of products and reactants.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, mcscf, fci, ao2mo, lib

EV = physical_constants["Hartree energy in eV"][0]
LAM, OMEGA = 0.05, 0.1


def shift_from_spectrum(gaps, strengths, omega, lam=LAM):
    return 0.5 * lam**2 * np.sum(strengths * gaps / (gaps + omega))


# ---------- one electron in an anharmonic well ----------
def well(points, half_width, stiffness=1.0):
    x = np.linspace(-half_width, half_width, points)
    h = x[1] - x[0]
    potential = stiffness * (0.08 * x**2 + 0.04 * x**3 + 0.02 * x**4)
    ham = np.diag(1 / h**2 + potential)
    ham -= 0.5 / h**2 * (np.eye(points, k=1) + np.eye(points, k=-1))
    energy, states = np.linalg.eigh(ham)
    transition = states[:, 1:].T @ (x * states[:, 0])
    return x, ham, energy, states, energy[1:] - energy[0], transition**2


def well_with_photons(x, ham, lam, omega, levels=16):
    dipole = np.diag(x + 2.0)  # the offset adds a permanent dipole
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    full = np.kron(ham + 0.5 * lam**2 * dipole @ dipole, np.eye(levels))
    full += np.kron(np.eye(len(x)), omega * np.diag(np.arange(levels)))
    full += np.sqrt(omega / 2) * lam * np.kron(dipole, lower + lower.T)
    return np.linalg.eigvalsh(full)[0]


x, ham, energy, states, gaps, strengths = well(50, 5.0)
permanent = np.sum((x + 2.0) * states[:, 0]**2)
remainders = []
for lam in (LAM, LAM / 2):
    direct = well_with_photons(x, ham, lam, OMEGA) - energy[0]
    formula = shift_from_spectrum(gaps, strengths, OMEGA, lam)
    remainders.append(direct - formula)
    if lam == LAM:
        well_direct, well_formula = direct, formula
assert abs(permanent) > 0.5
assert abs(well_direct / well_formula - 1) < 0.03
remainder_ratio = remainders[0] / remainders[1]
assert 13 < remainder_ratio < 19  # 16 for a fourth-order remainder

# High frequency: shift tends to lam^2*N/(4*omega), whatever the well.
high = 100.0
soft, stiff = well(400, 8.0), well(400, 8.0, 4.0)
high_scaled = [shift_from_spectrum(w[4], w[5], high) * 4 * high / LAM**2
               for w in (soft, stiff)]
low_shifts = [shift_from_spectrum(w[4], w[5], 0.01) for w in (soft, stiff)]
assert max(abs(v - 1) for v in high_scaled) < 0.03
assert abs(low_shifts[0] / low_shifts[1] - 1) > 0.1


# ---------- additivity for non-interacting oscillators ----------
def oscillator_shift(frequencies):
    freq = np.array(frequencies)
    size = len(freq)
    matrix = np.zeros((size + 1, size + 1))
    matrix[:size, :size] = np.diag(freq**2) + LAM**2
    matrix[:size, size] = matrix[size, :size] = LAM * OMEGA
    matrix[size, size] = OMEGA**2
    modes = np.sqrt(np.linalg.eigvalsh(matrix))
    return 0.5 * (modes.sum() - freq.sum() - OMEGA)


pair_shift = oscillator_shift([0.3, 0.5])
sum_shift = oscillator_shift([0.3]) + oscillator_shift([0.5])
assert abs(pair_shift / sum_shift - 1) < 0.02

# ---------- BeH2: linear molecule and separated Be + H2 ----------
BOND, H2_BOND, DISTANCE = 2.5, 1.4, 20.0
GEOMETRY = {
    "linear": [["Be", (0, 0, 0)], ["H", (0, 0, BOND)],
               ["H", (0, 0, -BOND)]],
    "separated": [["Be", (0, 0, 0)],
                  ["H", (0, 0, DISTANCE - H2_BOND / 2)],
                  ["H", (0, 0, DISTANCE + H2_BOND / 2)]],
}
load = gto.basis.load
SMALL = {"Be": load("6-31g", "Be"),
         "H": load("6-31g", "H") + [[1, [0.25, 1.0]]]}
LARGE = {"Be": load("def2-tzvpp", "Be") + [[1, [0.03, 1.0]]],
         "H": load("def2-tzvpp", "H") + [[1, [0.10, 1.0]]]}


def molecule(name, basis):
    return gto.M(atom=GEOMETRY[name], basis=basis, unit="Bohr", verbose=0)


class ValenceFCI:
    """All configurations of four valence electrons, Be 1s frozen."""

    def __init__(self, mol):
        mf = scf.RHF(mol)
        mf.conv_tol = 1e-11
        mf.kernel()
        assert mf.converged
        self.norb, self.nelec = mol.nao_nr() - 1, (2, 2)
        cas = mcscf.CASCI(mf, self.norb, 4)
        h1, core = cas.get_h1eff()
        eri = ao2mo.restore(4, cas.get_h2eff(), self.norb)
        solver = fci.direct_spin0.FCI()
        solver.conv_tol, solver.max_cycle = 1e-11, 100
        self.e0, ci = solver.kernel(h1, eri, self.norb, self.nelec)
        self.ground = np.array(ci) / np.linalg.norm(ci)
        self.total = self.e0 + core
        self.h2 = fci.direct_spin1.absorb_h1e(
            h1, eri, self.norb, self.nelec, 0.5)
        self.diagonal = np.array(fci.direct_spin0.make_hdiag(
            h1, eri, self.norb, self.nelec)).ravel()
        active = mf.mo_coeff[:, 1:]
        self.position = [active.T @ r @ active for r in mol.intor("int1e_r")]
        residual = self.apply_h(self.ground) - self.e0 * self.ground
        assert np.linalg.norm(residual) < 1e-3

    def apply_h(self, vec):
        return np.array(fci.direct_spin0.contract_2e(
            self.h2, vec, self.norb, self.nelec)).reshape(vec.shape)

    def apply_x(self, axis, vec):
        return np.array(fci.direct_spin1.contract_1e(
            self.position[axis], vec, self.norb,
            self.nelec)).reshape(vec.shape)

    def spectrum(self, axis, steps=20):
        """Lanczos quadrature of the dipole strength distribution."""
        start = self.apply_x(axis, self.ground)
        start -= np.vdot(self.ground, start) * self.ground
        variance = np.vdot(start, start)
        basis = [self.ground.ravel(), start.ravel() / np.sqrt(variance)]
        alpha, beta = [], []
        for step in range(steps):
            new = self.apply_h(basis[-1].reshape(self.ground.shape)).ravel()
            alpha.append(basis[-1] @ new)
            block = np.array(basis)
            for _ in range(2):
                new = new - block.T @ (block @ new)
            length = np.linalg.norm(new)
            if step == steps - 1 or length < 1e-8:
                break
            beta.append(length)
            basis.append(new / length)
        tri = np.diag(alpha) + np.diag(beta, 1) + np.diag(beta, -1)
        values, vectors = np.linalg.eigh(tri)
        return values - self.e0, variance * vectors[0]**2

    def shift_with_photons(self, axis, levels=3):
        """Direct diagonalisation of electrons and photons together."""
        shape = (levels,) + self.ground.shape
        mean = np.vdot(self.ground, self.apply_x(axis, self.ground))

        def fluctuation(vec):
            return self.apply_x(axis, vec) - mean * vec

        def apply_full(flat):
            c = np.asarray(flat).reshape(shape)
            moved = [fluctuation(part) for part in c]
            out = np.empty(shape)
            for n in range(levels):
                out[n] = self.apply_h(c[n]) + n * OMEGA * c[n]
                out[n] += 0.5 * LAM**2 * fluctuation(moved[n])
                if n > 0:
                    out[n] += LAM * np.sqrt(OMEGA / 2 * n) * moved[n - 1]
                if n < levels - 1:
                    out[n] += LAM * np.sqrt(OMEGA / 2 * (n + 1)) * moved[n + 1]
            return out.ravel()

        diag = np.concatenate([self.diagonal + n * OMEGA
                               for n in range(levels)])

        def precondition(residual, value, *unused):
            denominator = diag - value
            denominator[abs(denominator) < 1e-4] = 1e-4
            return residual / denominator

        guess = np.zeros(shape)
        guess[0] = self.ground
        value, _ = lib.davidson(apply_full, guess.ravel(), precondition,
                                tol=1e-9, max_cycle=40, max_space=20)
        return float(value) - self.e0


def average(perpendicular, parallel):
    return (2 * perpendicular + parallel) / 3


def kohn_sham(mol):
    """Averaged photon-exchange shift and two forms of the variance."""
    mf = dft.RKS(mol)
    mf.xc, mf.grids.level, mf.conv_tol = "pbe", 2, 1e-9
    mf.kernel()
    assert mf.converged
    nocc = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    gap = mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]
    assert gap.min() > 0
    density, nao = 2 * occ @ occ.T, mol.nao_nr()
    second = mol.intor("int1e_rr").reshape(3, 3, nao, nao)
    shifts, orbital_var, integral_var = [], [], []
    for k, r in enumerate(mol.intor("int1e_r")):
        strength = 2 * (occ.T @ r @ vir)**2
        shifts.append(shift_from_spectrum(gap, strength, OMEGA))
        orbital_var.append(strength.sum())
        dr = density @ r
        integral_var.append(np.sum(density * second[k])
                            - 0.5 * np.trace(dr @ dr))
    return np.mean(shifts), np.mean(orbital_var), np.mean(integral_var)


variance, shift, spectra, total = {}, {}, {}, {}
for name in GEOMETRY:
    system = ValenceFCI(molecule(name, SMALL))
    total[name] = system.total
    for label, axis in (("perp", 0), ("par", 2)):
        spec = system.spectrum(axis)
        spectra[name, label] = spec
        variance[name, label] = spec[1].sum()
        shift[name, label] = shift_from_spectrum(*spec, OMEGA)
    if name == "linear":
        full_shift = system.shift_with_photons(2)
        assert abs(full_shift / shift[name, "par"] - 1) < 0.05
    for table in (variance, shift):
        table[name, "avg"] = average(table[name, "perp"], table[name, "par"])

reaction = total["linear"] - total["separated"]
change = {p: shift["linear", p] - shift["separated", p]
          for p in ("perp", "par", "avg")}
for name in GEOMETRY:
    assert 0.05 < shift[name, "avg"] * EV < 0.5
assert abs(change["avg"]) < 0.5 * shift["separated", "avg"]

ks = {(name, tag): kohn_sham(molecule(name, basis))
      for name in GEOMETRY for tag, basis in (("small", SMALL),
                                            ("large", LARGE))}
for name in GEOMETRY:
    _, from_orbitals, from_integrals = ks[name, "large"]
    assert abs(from_orbitals / from_integrals - 1) < 0.05
    assert 1 / 1.6 < ks[name, "small"][0] / shift[name, "avg"] < 1.6

# ---------- output ----------
print(f"lambda = {LAM} a.u.; omega = {OMEGA} hartree = {OMEGA*EV:.3f} eV")
for var in (1, 3, 6, 10):
    print(f"upper bound, variance {var} a.u.: {0.5*LAM**2*var*EV:.4f} eV")
print(f"well: permanent dipole {permanent:.3f} a.u.")
print(f"well shift, direct: {well_direct:.4e} hartree")
print(f"well shift, formula: {well_formula:.4e} hartree")
print(f"well remainder ratio on halving lambda: {remainder_ratio:.2f}")
print(f"wells, shift*4*omega/lambda^2 at omega={high:.0f} hartree: "
      f"{high_scaled[0]:.4f}, {high_scaled[1]:.4f}")
print(f"wells, shifts at omega=0.01 hartree: "
      f"{low_shifts[0]:.3e}, {low_shifts[1]:.3e} hartree")
print(f"two oscillators together: {pair_shift:.5e} hartree")
print(f"sum of separate oscillators: {sum_shift:.5e} hartree")
print(f"BeH2 lengths: Be-H {BOND}, H-H {H2_BOND}, Be to H2 {DISTANCE} bohr")
for name in GEOMETRY:
    print(f"{name}: valence FCI energy {total[name]:.5f} hartree")
    for p in ("perp", "par", "avg"):
        bound = 0.5 * LAM**2 * variance[name, p]
        print(f"  {p}: variance {variance[name, p]:.3f} a.u., "
              f"bound {bound*EV:.4f} eV, shift {shift[name, p]*EV:.4f} eV, "
              f"factor {shift[name, p]/bound:.3f}")
print(f"linear, par, direct with photons: {full_shift*EV:.4f} eV")
print(f"reaction energy without cavity: {reaction*EV:.3f} eV")
for p in ("perp", "par", "avg"):
    print(f"cavity change of reaction energy, {p}: {change[p]*EV:+.4f} eV")
print(f"|avg change|/separated avg shift: "
      f"{abs(change['avg'])/shift['separated', 'avg']:.3f}")
for omega in (0.01, 0.1, 1.0):
    a = {n: average(shift_from_spectrum(*spectra[n, "perp"], omega),
                    shift_from_spectrum(*spectra[n, "par"], omega)) * EV
         for n in GEOMETRY}
    print(f"omega {omega} hartree: linear {a['linear']:.4f}, separated "
          f"{a['separated']:.4f}, change "
          f"{a['linear']-a['separated']:+.4f} eV")
for tag in ("small", "large"):
    for name in GEOMETRY:
        s, vo, vi = ks[name, tag]
        print(f"PBE {tag} basis, {name}: avg shift {s*EV:.4f} eV, variance "
              f"{vo:.3f} (orbitals), {vi:.3f} (integrals) a.u.")
    diff = ks["linear", tag][0] - ks["separated", tag][0]
    print(f"PBE {tag} basis, avg reaction change: {diff*EV:+.4f} eV")
print("no test failed")
```

Printed output:

```
lambda = 0.05 a.u.; omega = 0.1 hartree = 2.721 eV
upper bound, variance 1 a.u.: 0.0340 eV
upper bound, variance 3 a.u.: 0.1020 eV
upper bound, variance 6 a.u.: 0.2041 eV
upper bound, variance 10 a.u.: 0.3401 eV
well: permanent dipole 1.700 a.u.
well shift, direct: 9.5434e-04 hartree
well shift, formula: 9.5551e-04 hartree
well remainder ratio on halving lambda: 15.97
wells, shift*4*omega/lambda^2 at omega=100 hartree: 0.9942, 0.9900
wells, shifts at omega=0.01 hartree: 1.112e-03, 6.459e-04 hartree
two oscillators together: 2.58997e-03 hartree
sum of separate oscillators: 2.59631e-03 hartree
BeH2 lengths: Be-H 2.5, H-H 1.4, Be to H2 20.0 bohr
linear: valence FCI energy -15.82086 hartree
  perp: variance 3.714 a.u., bound 0.1263 eV, shift 0.1043 eV, factor 0.825
  par: variance 4.129 a.u., bound 0.1404 eV, shift 0.1168 eV, factor 0.832
  avg: variance 3.852 a.u., bound 0.1310 eV, shift 0.1085 eV, factor 0.828
separated: valence FCI energy -15.77160 hartree
  perp: variance 4.525 a.u., bound 0.1539 eV, shift 0.1177 eV, factor 0.765
  par: variance 4.878 a.u., bound 0.1659 eV, shift 0.1264 eV, factor 0.762
  avg: variance 4.643 a.u., bound 0.1579 eV, shift 0.1206 eV, factor 0.764
linear, par, direct with photons: 0.1160 eV
reaction energy without cavity: -1.341 eV
cavity change of reaction energy, perp: -0.0134 eV
cavity change of reaction energy, par: -0.0096 eV
cavity change of reaction energy, avg: -0.0122 eV
|avg change|/separated avg shift: 0.101
omega 0.01 hartree: linear 0.1283, separated 0.1530, change -0.0247 eV
omega 0.1 hartree: linear 0.1085, separated 0.1206, change -0.0122 eV
omega 1.0 hartree: linear 0.0441, separated 0.0420, change +0.0022 eV
PBE small basis, linear: avg shift 0.1253 eV, variance 4.637 (orbitals), 4.906 (integrals) a.u.
PBE small basis, separated: avg shift 0.1506 eV, variance 6.695 (orbitals), 6.871 (integrals) a.u.
PBE small basis, avg reaction change: -0.0253 eV
PBE large basis, linear: avg shift 0.1333 eV, variance 5.009 (orbitals), 5.049 (integrals) a.u.
PBE large basis, separated: avg shift 0.1625 eV, variance 7.293 (orbitals), 7.352 (integrals) a.u.
PBE large basis, avg reaction change: -0.0291 eV
no test failed
```
